# Steam oxidises silicon faster despite a lower effective diffusivity: verification in Python

```python
"""Effective constants for silicon oxidation in steam and dry oxygen near 1000 C.

Result under test: oxide thickness x obeys x^2 - xi^2 + A (x - xi) = B t,
with B = 2 D C / N and A = 2 D / k.
  D: effective diffusivity of all dissolved oxidant in the oxide
  C: total oxidant solubility in the oxide
  N: oxidant molecules consumed per volume of oxide grown
  k: effective first-order rate constant of the interface reaction
Rough inputs give steam a lower D but a much higher C than oxygen.
If only a fraction f of the dissolved water moves, with diffusivity Dm,
then D = f Dm: growth does not reveal Dm by itself.
Growth data fix only the products D C and k C, so they do not show
whether solubility or molecular mobility makes steam faster.
Lengths are in um and times in h unless a name says otherwise.
"""
import numpy as np
from scipy.constants import N_A
from scipy.integrate import solve_ivp

# Rough inputs near 1000 C and about one atmosphere
B_o, B_w = 0.012, 0.30          # um^2/h
A_o, A_w = 0.17, 0.23           # um
C_o, C_w = 5e16, 3e19           # molecules/cm^3
density, molar_mass = 2.2, 60.08  # g/cm^3, g/mol for SiO2
x_start, x_end = 0.03, 0.50     # um

n_oxide = density * N_A / molar_mass
N_o, N_w = n_oxide, 2 * n_oxide  # one O2 or two H2O per SiO2
D_o = B_o * N_o / (2 * C_o)     # um^2/h
D_w = B_w * N_w / (2 * C_w)
k_o, k_w = 2 * D_o / A_o, 2 * D_w / A_w  # um/h
to_cm2_s = 1e-8 / 3600


def growth_time_formula(A, B):
    return (x_end**2 - x_start**2 + A * (x_end - x_start)) / B


def growth_time_full(D, k, loading, guess, cells=40):
    """Time-dependent diffusion in a growing oxide; loading = C/N.

    Concentrations are divided by C; position is divided by thickness.
    The oxide starts empty of oxidant.
    """
    h = 1.0 / cells
    u = np.arange(1, cells) * h

    def rhs(t, y):
        c, x = y[:-1], y[-1]
        # Arriving flux feeds the reaction and fills newly made oxide.
        a = k * loading
        b = k + 3 * D / (2 * h * x)
        d = D * (4 * c[-1] - c[-2]) / (2 * h * x)
        c_int = 2 * d / (b + np.sqrt(b * b + 4 * a * d))
        speed = k * loading * c_int
        full = np.concatenate(([1.0], c, [c_int]))
        curvature = (full[2:] - 2 * full[1:-1] + full[:-2]) / h**2
        slope = (full[2:] - full[:-2]) / (2 * h)
        dc = D * curvature / x**2 + u * speed * slope / x
        return np.append(dc, speed)

    def reached(t, y):
        return y[-1] - x_end
    reached.terminal = True
    reached.direction = 1
    y0 = np.append(np.zeros(cells - 1), x_start)
    sol = solve_ivp(rhs, (0, 3 * guess), y0, method="BDF",
                    events=reached, rtol=1e-7, atol=1e-9)
    assert sol.success and len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


def slab_breakthrough(D_mobile, f, length, t_end, release, cells=60):
    """Steady flux per total solubility and time lag, from time evolution.

    Mobile and held oxidant exchange at finite rates; units um and s.
    """
    h = length / cells
    m = cells - 1
    capture = release * (1 - f) / f
    M = np.zeros((2 * m + 1, 2 * m + 1))
    i = np.arange(m)
    M[i, i] = -2 * D_mobile / h**2 - capture
    M[i[1:], i[:-1]] = D_mobile / h**2
    M[i[:-1], i[1:]] = D_mobile / h**2
    M[i, i + m] = release
    M[i + m, i] = capture
    M[i + m, i + m] = -release
    M[-1, m - 1] = D_mobile / h   # accumulated amount leaving the slab
    source = np.zeros(2 * m + 1)
    source[0] = D_mobile * f / h**2
    sol = solve_ivp(lambda t, y: M @ y + source, (0, t_end),
                    np.zeros(2 * m + 1), method="BDF", jac=M,
                    rtol=1e-8, atol=1e-11)
    assert sol.success
    flux = D_mobile * sol.y[m - 1, -1] / h
    return flux, t_end - sol.y[-1, -1] / flux


# Growth law against the full moving-interface diffusion problem.
# The formula neglects terms of relative size C/N, below 0.001 here.
t_o, t_w = growth_time_formula(A_o, B_o), growth_time_formula(A_w, B_w)
full_o = growth_time_full(D_o, k_o, C_o / N_o, t_o)
full_w = growth_time_full(D_w, k_w, C_w / N_w, t_w)
assert abs(full_o / t_o - 1) < 2e-3
assert abs(full_w / t_w - 1) < 2e-3

# Imaginary steam: effective D and k held fixed, total C set to oxygen's.
# This does not isolate a cause: removing immobile water would lower C
# but raise D and k by the same factor, leaving the growth time unchanged.
B_swap = 2 * D_w * C_o / N_w
t_swap = growth_time_formula(A_w, B_swap)
full_swap = growth_time_full(D_w, k_w, C_o / N_w, t_swap)
assert abs(full_swap / t_swap - 1) < 2e-3
assert full_w < full_o < full_swap

# Time lag and steady supply through a slab; discretisation error is
# below 0.1 %. The time lag is not the time of first arrival.
Ds_o, Ds_w = D_o / 3600, D_w / 3600   # um^2/s
lag_o, lag_w = x_end**2 / (6 * Ds_o), x_end**2 / (6 * Ds_w)
f_mobile = 0.02
D_molecule = Ds_w / f_mobile
num_o = slab_breakthrough(Ds_o, 1.0, x_end, 15 * lag_o, 20 / lag_o)
num_w = slab_breakthrough(Ds_w, 1.0, x_end, 15 * lag_w, 20 / lag_w)
num_held = slab_breakthrough(D_molecule, f_mobile, x_end,
                             15 * lag_w, 20 / lag_w)
for (flux, lag), D, expected in ((num_o, Ds_o, lag_o),
                                 (num_w, Ds_w, lag_w),
                                 (num_held, Ds_w, lag_w)):
    assert abs(flux / (D / x_end) - 1) < 1e-3
    assert abs(lag / expected - 1) < 3e-3
flux_o = num_o[0] * C_o * 1e-4   # molecules/(cm^2 s)
flux_w = num_w[0] * C_w * 1e-4
assert num_w[1] > num_o[1] and flux_w > flux_o

# Order of diffusivities with every rough input wrong in the worst way
ratio_D = D_w / D_o
error = 1.5
worst_D_w = (B_w * error) * N_w / (2 * C_w / error)
worst_D_o = (B_o / error) * N_o / (2 * C_o * error)
worst_ratio = worst_D_w / worst_D_o
assert ratio_D < worst_ratio < 1


def show(label, value, unit=""):
    print(f"{label}: {value:.3g} {unit}".rstrip())


print("Rough inputs near 1000 C, about one atmosphere")
show("B, dry oxygen", B_o, "um^2/h")
show("B, steam", B_w, "um^2/h")
show("A, dry oxygen", A_o, "um")
show("A, steam", A_w, "um")
show("Solubility C, oxygen", C_o, "cm^-3")
show("Total solubility C, water", C_w, "cm^-3")
show("Oxide density", density, "g/cm^3")
print(f"Molar mass of SiO2: {molar_mass:.2f} g/mol")
print("Extracted constants")
show("N, oxygen", N_o, "cm^-3")
show("N, water", N_w, "cm^-3")
show("C/N, oxygen", C_o / N_o)
show("C/N, water", C_w / N_w)
show("D, oxygen", D_o * to_cm2_s, "cm^2/s")
show("Effective D, water", D_w * to_cm2_s, "cm^2/s")
show("B/A, dry oxygen", B_o / A_o, "um/h")
show("B/A, steam", B_w / A_w, "um/h")
print("Ratios, steam over oxygen")
show("B ratio", B_w / B_o)
show("B/A ratio", (B_w / A_w) / (B_o / A_o))
show("Effective D ratio", ratio_D)
show("Solubility ratio", C_w / C_o)
show("N ratio", N_w / N_o)
show("Interface k ratio", k_w / k_o)
show("D ratio needed if solubilities were equal", B_w / B_o * N_w / N_o)
show("Error factor assumed for each B and C", error)
show("Worst-case effective D ratio", worst_ratio)
print("Growth times")
show("Starting thickness", x_start, "um")
show("Final thickness", x_end, "um")
show("Dry oxygen, formula", t_o, "h")
show("Dry oxygen, full diffusion problem", full_o, "h")
show("Steam, formula", t_w, "h")
show("Steam, full diffusion problem", full_w, "h")
show("B, oxygen's C with steam's effective D", B_swap, "um^2/h")
show("Oxygen's C with steam's effective D and k, formula", t_swap, "h")
show("Same, full diffusion problem", full_swap, "h")
print("Slab of the final thickness, absorbing far side")
show("Time lag, oxygen, formula", lag_o, "s")
show("Time lag, oxygen, simulated", num_o[1], "s")
show("Time lag, water, formula", lag_w, "s")
show("Time lag, water, simulated", num_w[1], "s")
show("Steady flux, oxygen", flux_o, "cm^-2 s^-1")
show("Steady flux, water", flux_w, "cm^-2 s^-1")
show("Flux ratio, water over oxygen", flux_w / flux_o)
print("Water partly held as hydroxyl")
show("Illustrative mobile fraction f", f_mobile)
show("Molecular D of water for this f", D_molecule * 1e-8, "cm^2/s")
show("Molecular D of water over D of oxygen", D_molecule / Ds_o)
show("Mobile solubility ratio for this f", f_mobile * C_w / C_o)
show("Time lag with held water, simulated", num_held[1], "s")
show("Steady flux with held water", num_held[0] * C_w * 1e-4,
     "cm^-2 s^-1")
show("Mobile fraction at which molecular D values match", ratio_D)
print("OK")
```

It prints:

```
Rough inputs near 1000 C, about one atmosphere
B, dry oxygen: 0.012 um^2/h
B, steam: 0.3 um^2/h
A, dry oxygen: 0.17 um
A, steam: 0.23 um
Solubility C, oxygen: 5e+16 cm^-3
Total solubility C, water: 3e+19 cm^-3
Oxide density: 2.2 g/cm^3
Molar mass of SiO2: 60.08 g/mol
Extracted constants
N, oxygen: 2.21e+22 cm^-3
N, water: 4.41e+22 cm^-3
C/N, oxygen: 2.27e-06
C/N, water: 0.00068
D, oxygen: 7.35e-09 cm^2/s
Effective D, water: 6.13e-10 cm^2/s
B/A, dry oxygen: 0.0706 um/h
B/A, steam: 1.3 um/h
Ratios, steam over oxygen
B ratio: 25
B/A ratio: 18.5
Effective D ratio: 0.0833
Solubility ratio: 600
N ratio: 2
Interface k ratio: 0.0616
D ratio needed if solubilities were equal: 50
Error factor assumed for each B and C: 1.5
Worst-case effective D ratio: 0.422
Growth times
Starting thickness: 0.03 um
Final thickness: 0.5 um
Dry oxygen, formula: 27.4 h
Dry oxygen, full diffusion problem: 27.4 h
Steam, formula: 1.19 h
Steam, full diffusion problem: 1.19 h
B, oxygen's C with steam's effective D: 0.0005 um^2/h
Oxygen's C with steam's effective D and k, formula: 714 h
Same, full diffusion problem: 714 h
Slab of the final thickness, absorbing far side
Time lag, oxygen, formula: 0.0567 s
Time lag, oxygen, simulated: 0.0567 s
Time lag, water, formula: 0.68 s
Time lag, water, simulated: 0.68 s
Steady flux, oxygen: 7.35e+12 cm^-2 s^-1
Steady flux, water: 3.68e+14 cm^-2 s^-1
Flux ratio, water over oxygen: 50
Water partly held as hydroxyl
Illustrative mobile fraction f: 0.02
Molecular D of water for this f: 3.06e-08 cm^2/s
Molecular D of water over D of oxygen: 4.17
Mobile solubility ratio for this f: 12
Time lag with held water, simulated: 0.68 s
Steady flux with held water: 3.68e+14 cm^-2 s^-1
Mobile fraction at which molecular D values match: 0.0833
OK
```
